# Which of two parallel switching paths in hafnia is faster?: test program

```python
"""Two parallel thermally activated switching paths.

Result under test: with rates k_i = nu_i exp(-E_i/(kB T)), E2 > E1 and
nu2 > nu1, the higher-barrier path 2 is the faster one exactly above
    T* = (E2 - E1) / (kB ln(nu2/nu1)).
E_i: barrier (eV), nu_i: prefactor (1/s), T: temperature (K), kB: Boltzmann
constant. The share of path 2 is the fraction of escapes that use it.
The program also sizes effects which this simple model leaves out.
"""
import numpy as np
from scipy.constants import k as kB, h, e, zero_Celsius, year
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

E1, E2 = 0.40, 0.45
nu1, nu2 = 1.0e12, 20.0e12
gap = E2 - E1
ratio = nu2 / nu1
kB_eV = kB / e


def rate(nu, barrier, T):
    return nu * np.exp(-barrier * e / (kB * T))


def crossing_formula(gap_eV, prefactor_ratio):
    return gap_eV * e / (kB * np.log(prefactor_ratio))


def crossing_root(nu_a, E_a, nu_b, E_b):
    """Temperature of equal rates, found from the rates themselves."""
    return brentq(lambda T: np.log(rate(nu_b, E_b, T) / rate(nu_a, E_a, T)),
                  40.0, 2000.0, xtol=1e-10)


def share_formula(T):
    return 1 / (1 + np.exp(gap / kB_eV * (1 / T - 1 / T_star)))


T_star = crossing_formula(gap, ratio)

# Crossing temperature against root finding, and the claimed value
assert abs(crossing_root(nu1, E1, nu2, E2) - T_star) < 1e-6
assert abs(T_star - 194) < 0.5

# One crossing only; no crossing when path 2 has no larger prefactor
T_grid = np.linspace(40, 3000, 5000)
log_ratio = np.log(rate(nu2, E2, T_grid) / rate(nu1, E1, T_grid))
assert np.all(np.diff(log_ratio) > 0)
assert np.array_equal(log_ratio > 0, T_grid > T_star)
for smaller in (1.0, 0.5):
    assert np.all(rate(smaller * nu1, E2, T_grid) < rate(nu1, E1, T_grid))

# Slope of the logarithmic ratio by finite difference
for T in (150.0, 300.0):
    d = 0.01
    logs = [np.log(rate(nu2, E2, t) / rate(nu1, E1, t)) for t in (T-d, T+d)]
    assert abs((logs[1] - logs[0]) / (2*d) / (gap/(kB_eV*T**2)) - 1) < 1e-6

# Common rate at the crossing from the closed power law
rate_at_crossing = nu1 * (nu1 / nu2) ** (E1 / gap)
for nu, barrier in ((nu1, E1), (nu2, E2)):
    assert abs(rate(nu, barrier, T_star) / rate_at_crossing - 1) < 1e-9


def apparent_energy(T):
    """Minus the slope of ln(total rate) against 1/(kB T), in eV."""
    beta = 1 / (kB_eV * T)
    step = 1e-4 * beta
    logs = []
    for b in (beta - step, beta + step):
        t = 1 / (kB_eV * b)
        logs.append(np.log(rate(nu1, E1, t) + rate(nu2, E2, t)))
    return -(logs[1] - logs[0]) / (2 * step)


# Master equation: one well, two separately counted exits
temperatures = [150.0, T_star, 300.0, 358.0]
rows = []
for T in temperatures:
    k1, k2 = rate(nu1, E1, T), rate(nu2, E2, T)
    generator = np.array([[-(k1 + k2), 0, 0], [k1, 0, 0], [k2, 0, 0]])
    time = 0.7 / k1
    stay, exit1, exit2 = expm(generator * time)[:, 0]
    share = exit2 / (exit1 + exit2)
    assert abs(stay - np.exp(-(k1 + k2) * time)) < 1e-10
    assert abs(share - share_formula(T)) < 1e-9
    E_app = apparent_energy(T)
    assert abs(E_app - ((1 - share) * E1 + share * E2)) < 1e-7
    rows.append((T, k1, k2, share, E_app))
assert np.all(np.diff([row[4] for row in rows]) > 0)

# Saddle modes: three equal transverse modes, softer at saddle 2
n_modes = 3
soft = 3.0e12
stiff = soft * ratio ** (1 / n_modes)


def classical_integral(frequency, T):
    """Boltzmann integral over one mass-weighted harmonic coordinate."""
    reach = 12 * np.sqrt(kB * T) / (2 * np.pi * soft)
    q = np.linspace(-reach, reach, 20001)
    energy = 0.5 * (2 * np.pi * frequency * q) ** 2
    return np.sum(np.exp(-energy / (kB * T))) * (q[1] - q[0])


for T in (150.0, 300.0):
    one_mode = classical_integral(soft, T) / classical_integral(stiff, T)
    assert abs(one_mode ** n_modes / ratio - 1) < 1e-8


def quantum_sum(frequency, T):
    levels = np.arange(2000) + 0.5
    return np.sum(np.exp(-h * frequency * levels / (kB * T)))


def quantum_log_ratio(T):
    modes = n_modes * np.log(quantum_sum(soft, T) / quantum_sum(stiff, T))
    return modes - gap / (kB_eV * T)


T_quantum = brentq(quantum_log_ratio, 50, 400)
x_soft = h * soft / (2 * kB * T_quantum)
x_stiff = h * stiff / (2 * kB * T_quantum)
closed = n_modes * np.log(np.sinh(x_stiff) / np.sinh(x_soft))
assert abs(closed - gap / (kB_eV * T_quantum)) < 1e-8
# The quantum ratio must return to the classical one when hot
hot = 20000.0
hot_ratio = (quantum_sum(soft, hot) / quantum_sum(stiff, hot)) ** n_modes
assert abs(hot_ratio / ratio - 1) < 1e-3

# Tunnelling through a parabolic barrier, on path 1 only
barrier_frequency = 5.0e12


def tunnel_factor(T):
    x = h * barrier_frequency / (kB * T)
    return (x / 2) / np.sin(x / 2)


T_tunnel = brentq(lambda T: np.log(ratio / tunnel_factor(T))
                  - gap / (kB_eV * T), 100, 400)
x = h * barrier_frequency / (kB * T_tunnel)
transmitted = quad(lambda u: np.exp(-u) / (1 + np.exp(-2*np.pi*u/x)),
                   -10, 40, points=[0], limit=200)[0]
assert abs(transmitted - tunnel_factor(T_tunnel)) < 1e-6
T_deep = h * barrier_frequency / (2 * np.pi * kB)

# Electric field: equal lowering and unequal lowering of the barriers
field = 1.0e8                 # V/m
volume = 0.125e-27            # m^3
polarization = 0.50           # C/m^2
polarization_difference = 0.10
common_work = polarization * volume * field / e
unequal_work = polarization_difference * volume * field / e
T_common = crossing_root(nu1, E1 - common_work, nu2, E2 - common_work)
assert abs(T_common - T_star) < 1e-6
T_field_low = crossing_root(nu1, E1, nu2, E2 - unequal_work)
T_field_high = crossing_root(nu1, E1, nu2, E2 + unequal_work)
assert abs(T_field_low - crossing_formula(gap - unequal_work, ratio)) < 1e-6
assert abs(T_field_high - crossing_formula(gap + unequal_work, ratio)) < 1e-6
field_gain = np.exp(common_work / (kB_eV * 300))

# Uncertain prefactors and an unfavourable combination
T_half = crossing_root(nu1, E1, nu2 / 2, E2)
T_double = crossing_root(nu1, E1, nu2 * 2, E2)
T_combined = crossing_root(nu1, E1, nu2 / 2, E2 + unequal_work)
assert abs(T_half - crossing_formula(gap, ratio / 2)) < 1e-6
assert abs(T_double - crossing_formula(gap, ratio * 2)) < 1e-6
kelvin_per_meV = crossing_root(nu1, E1, nu2, E2 + 0.001) - T_star
assert abs(kelvin_per_meV - 0.001 / (kB_eV * np.log(ratio))) < 1e-6

# Barrier for a ten-year mean waiting time with the path-2 prefactor
T_test = 358.0
ten_years = 10 * year
E_retention = brentq(lambda E: np.log(rate(nu2, E, T_test) * ten_years),
                     0.1, 5.0)
assert abs(E_retention - kB_eV*T_test*np.log(nu2*ten_years)) < 1e-8

print(f"Boltzmann constant: {kB:.6e} J/K")
print(f"Elementary charge: {e:.6e} C")
print(f"Barriers E1, E2: {E1:.2f}, {E2:.2f} eV")
print(f"Prefactors nu1, nu2: {nu1/1e12:.0f}, {nu2/1e12:.0f} THz")
print(f"Barrier difference: {gap:.3f} eV = {gap*e:.4e} J")
print(f"ln(nu2/nu1): {np.log(ratio):.4f}")
print(f"Crossing temperature: {T_star:.2f} K"
      f" = {T_star-zero_Celsius:.1f} deg C")
print(f"Each rate at crossing: {rate_at_crossing:.2f} 1/s")
print(f"Mean waiting time at crossing: {500/rate_at_crossing:.2f} ms")
for T, k1, k2, share, E_app in rows:
    print(f"T = {T:.2f} K: k1 = {k1:.3e} 1/s, k2 = {k2:.3e} 1/s")
    print(f"  k2/k1 = {k2/k1:.3f}, path-2 share = {100*share:.1f} %,"
          f" apparent energy = {E_app:.4f} eV")
print(f"Ten-year barrier at {T_test:.0f} K: {E_retention:.2f} eV")
print(f"Crossing shift per meV of gap: {kelvin_per_meV:.2f} K")
print(f"Crossing, prefactor ratio {ratio/2:.0f}: {T_half:.1f} K")
print(f"Crossing, prefactor ratio {ratio*2:.0f}: {T_double:.1f} K")
print(f"Field: {field/1e8:.1f} MV/cm; volume: {volume*1e27:.3f} nm^3")
print(f"Rough polarization: {polarization*100:.0f} uC/cm2")
print(f"Equal barrier lowering: {common_work*1000:.1f} meV")
print(f"Rate gain from it at 300 K: factor {field_gain:.2f}")
print(f"Crossing with equal lowering: {T_common:.2f} K")
print("Saddle polarization difference:"
      f" {polarization_difference*100:.0f} uC/cm2")
print(f"Gap change from that difference: {unequal_work*1000:.2f} meV")
print(f"Crossing, gap reduced by field: {T_field_low:.1f} K")
print(f"Crossing, gap increased by field: {T_field_high:.1f} K")
print(f"Transverse modes per saddle: {n_modes}")
print(f"Mode frequency, saddle 1: {stiff/1e12:.2f} THz")
print(f"Mode frequency, saddle 2: {soft/1e12:.2f} THz")
print(f"Crossing with quantum modes: {T_quantum:.1f} K")
print(f"Barrier frequency, path 1: {barrier_frequency/1e12:.1f} THz")
print(f"Tunnelling factor at its crossing: {tunnel_factor(T_tunnel):.3f}")
print(f"Crossing with tunnelling on path 1: {T_tunnel:.1f} K")
print(f"Deep-tunnelling temperature: {T_deep:.1f} K")
print(f"Crossing, ratio {ratio/2:.0f} and increased gap:"
      f" {T_combined:.1f} K")
print("every check passed")
```

Running it gives:

```
Boltzmann constant: 1.380649e-23 J/K
Elementary charge: 1.602177e-19 C
Barriers E1, E2: 0.40, 0.45 eV
Prefactors nu1, nu2: 1, 20 THz
Barrier difference: 0.050 eV = 8.0109e-21 J
ln(nu2/nu1): 2.9957
Crossing temperature: 193.68 K = -79.5 deg C
Each rate at crossing: 39.06 1/s
Mean waiting time at crossing: 12.80 ms
T = 150.00 K: k1 = 3.636e-02 1/s, k2 = 1.519e-02 1/s
  k2/k1 = 0.418, path-2 share = 29.5 %, apparent energy = 0.4147 eV
T = 193.68 K: k1 = 3.906e+01 1/s, k2 = 3.906e+01 1/s
  k2/k1 = 1.000, path-2 share = 50.0 %, apparent energy = 0.4250 eV
T = 300.00 K: k1 = 1.907e+05 1/s, k2 = 5.513e+05 1/s
  k2/k1 = 2.891, path-2 share = 74.3 %, apparent energy = 0.4372 eV
T = 358.00 K: k1 = 2.339e+06 1/s, k2 = 9.249e+06 1/s
  k2/k1 = 3.955, path-2 share = 79.8 %, apparent energy = 0.4399 eV
Ten-year barrier at 358 K: 1.55 eV
Crossing shift per meV of gap: 3.87 K
Crossing, prefactor ratio 10: 252.0 K
Crossing, prefactor ratio 40: 157.3 K
Field: 1.0 MV/cm; volume: 0.125 nm^3
Rough polarization: 50 uC/cm2
Equal barrier lowering: 39.0 meV
Rate gain from it at 300 K: factor 4.52
Crossing with equal lowering: 193.68 K
Saddle polarization difference: 10 uC/cm2
Gap change from that difference: 7.80 meV
Crossing, gap reduced by field: 163.5 K
Crossing, gap increased by field: 223.9 K
Transverse modes per saddle: 3
Mode frequency, saddle 1: 8.14 THz
Mode frequency, saddle 2: 3.00 THz
Crossing with quantum modes: 161.3 K
Barrier frequency, path 1: 5.0 THz
Tunnelling factor at its crossing: 1.064
Crossing with tunnelling on path 1: 197.8 K
Deep-tunnelling temperature: 38.2 K
Crossing, ratio 10 and increased gap: 291.3 K
every check passed
```
